# Operation and memory counts for orbital-free and Kohn-Sham plane-wave calculations

## Problem

A periodic cell of volume $\Omega=Nv$ contains $N$ aluminium atoms with $Z=3$ valence electrons each. Its ground-state density is to be found in two ways: by minimizing an orbital-free energy functional, and by solving the Kohn-Sham equations in plane waves. The question is how well the scaling laws $N\log N$ for an orbital-free step and $N^3$ for a Kohn-Sham step describe the actual costs.

(a) Count the operations in one step of each method.
(b) At what size do the total costs cross, and is the $N^3$ term responsible?
(c) At what size does the Kohn-Sham step become cubic?
(d) Find the operations, time and memory for $N=10^6$.
(e) Does setting up the ionic potential spoil the $N\log N$ law?

**Data.** Take an fcc crystal with a rough lattice constant of 4.0 Å, so that $v=(4.0\ \text{Å})^3/4=16\ \text{Å}^3$. The remaining values are round choices:

- orbital cutoff energy $E_c=250$ eV;
- $b=1.2\,Z/2=1.8$ bands per atom, 20 percent more than the doubly filled number, to leave room for partial occupation in a metal;
- $I_{OF}=100$ orbital-free evaluations and $I_{KS}=15$ Kohn-Sham steps;
- a node that performs $5\times10^{10}$ operations per second in Fourier transforms and $10^{12}$ in matrix products.

**Conventions.** One operation is one real addition or multiplication. Arithmetic is complex, and a complex number takes 16 bytes. Kohn-Sham uses one k point. Both methods use the same grid and the same local pseudopotential: nonlocal projectors act on orbitals, which the orbital-free method does not have. Communication between processors is left out.

## Solution

### Plane waves and grid points

The orbitals contain wave vectors up to $k_c=\sqrt{2mE_c}/\hbar$. Allowed wave vectors have density $\Omega/(2\pi)^3$ in reciprocal space, so the number of plane waves is

$$N_{pw}=\frac{\Omega}{(2\pi)^3}\,\frac{4\pi k_c^3}{3}=\frac{\Omega k_c^3}{6\pi^2}.$$

The density is a sum of products $\psi^*\psi$, so its wave vectors reach $2k_c$. A grid of spacing $h$ cannot distinguish wave-vector components that differ by $2\pi/h$. Two components between $-2k_c$ and $2k_c$ differ by at most $4k_c$, so we set $2\pi/h=4k_c$:

$$h=\frac{\pi}{2k_c},\qquad M=\frac{\Omega}{h^3}=\frac{8\Omega k_c^3}{\pi^3},\qquad \frac{M}{N_{pw}}=\frac{48}{\pi}\approx15.3 .$$

This grid also serves for the product $V\psi$. With $V$ limited to $2k_c$ the product reaches $3k_c$, and a shift by $4k_c$ brings that back only to the edge of the orbital sphere, at $-k_c$. In the orbital-free method, fractional powers of the density have no sharp cutoff, so using the same grid there is an assumption about convergence.

For the data, $k_c=8.10\ \text{Å}^{-1}$ and $h=0.194$ Å. Per atom there are $\nu=N_{pw}/N=143.6$ plane waves and $\mu=M/N=2194$ grid points.

### One Fourier transform

A transform of length $n$ is assembled from the transforms $E_k$ and $O_k$ of its even and odd entries:

$$F_k=E_k+e^{-2\pi ik/n}O_k,\qquad F_{k+n/2}=E_k-e^{-2\pi ik/n}O_k .$$

Each pair needs one complex multiplication (6 operations) and two complex additions (4 operations). There are $n/2$ pairs, so the cost obeys $T(n)=2T(n/2)+5n$. With $\log_2 n$ levels of halving and $T(1)=0$, this gives $T(n)=5n\log_2n$.

In three dimensions, direction $i$ has $M/n_i$ lines, each costing $5n_i\log_2n_i$. The sum over directions is

$$5M(\log_2n_1+\log_2n_2+\log_2n_3)=5M\log_2M .$$

For sides that are not powers of two this is a nominal count.

### (a) The orbital-free step

The variable is $\phi=\sqrt n$, where $n$ is the density. The functional contains von Weizsäcker, Thomas-Fermi and Wang-Teter kinetic terms:

$$E=\frac{\hbar^2}{2m}\int|\nabla\phi|^2+C\int n^{5/3}+C\int n^{5/6}\,(w*n^{5/6})+\frac12\int n\,v_H+E_{xc}+\int v_{ext}\,n .$$

Here $C=\frac{3\hbar^2}{10m}(3\pi^2)^{2/3}$, the star denotes convolution, $v_H$ is the Hartree potential and $E_{xc}$ is local.

The kernel $w$ is fixed by the linear response of a uniform gas of density $n_0=k_F^3/3\pi^2$. Let $\eta=G/2k_F$. The second derivatives of the three kinetic terms with respect to the density, at wave vector $G$, are as follows.

- Thomas-Fermi: $\frac{10}{9}Cn_0^{-1/3}=\dfrac{\hbar^2k_F^2}{3mn_0}=\dfrac{\pi^2\hbar^2}{mk_F}\equiv D$.
- Von Weizsäcker: $\dfrac{\hbar^2G^2}{4mn_0}=3\eta^2D$.
- Nonlocal: $2C\left(\frac56\right)^2n_0^{-1/3}\tilde w=\frac{25}{18}Cn_0^{-1/3}\tilde w=\frac54D\tilde w$.

For noninteracting electrons the sum must be $D/L(\eta)$, with the Lindhard function

$$L=\frac12+\frac{1-\eta^2}{4\eta}\ln\left|\frac{1+\eta}{1-\eta}\right| .$$

Hence $\tilde w=\frac45\,(1/L-3\eta^2-1)$. It vanishes at $G=0$, so the second derivative of $n^{5/6}$ adds nothing to the list above.

To obtain the gradient, use $\delta n=2\phi\,\delta\phi$. The kernel is even, so the two factors $n^{5/6}$ contribute equally and give $2\times\frac56=\frac53$:

$$\frac{\delta E}{\delta\phi}=-\frac{\hbar^2}{m}\nabla^2\phi+2\phi\left[\frac53Cn^{2/3}+\frac53Cn^{-1/6}(w*n^{5/6})+v_H+v_{xc}+v_{ext}\right].$$

Three objects are nonlocal: $\nabla^2\phi$, $v_H$ and $w*n^{5/6}$. Each is a multiplication in reciprocal space, reached by one transform forward and one back. The energy needs no further transforms, because $\int|\nabla\phi|^2=-\int\phi\nabla^2\phi$ in a periodic cell. Six transforms therefore suffice. With an allowance of 100 operations per grid point for powers, exchange-correlation and sums,

$$C_{OF}=30M\log_2M+100M .$$

In the numerical check, six transforms gave a gradient that agreed with a finite difference of the energy. The kinetic response agreed with a direct perturbation integral at a wave vector above $2k_F$.

### (a) The Kohn-Sham step

The count depends on the algorithm. Here it is a Chebyshev-filtered subspace step for $N_b=bN$ bands. The Hamiltonian $H$ is shifted and scaled so that the unwanted upper part of its spectrum lies in $[-1,1]$. The Chebyshev polynomial $T_q$ stays within $\pm1$ there and grows outside as $|T_q(x)|=\cosh(q\,\mathrm{arcosh}|x|)$, so $T_q(H)$ amplifies the wanted low states, most strongly those farthest from the interval. We take $q=10$. For free electrons at this density, with the interval running from the highest band kept (13.5 eV) to $E_c$, one filter amplifies the lowest state by about 57 and a state at the Fermi level (11.9 eV) by only 2.6. The pair $q=10$, $I_{KS}=15$ is a round choice whose convergence is not established here.

**Transforms.** The recursion for $T_q$ applies $H$ to each band $q$ times, and the subspace Hamiltonian needs one more application. Each application takes the orbital to the grid, multiplies it by $V$ and returns, which is two transforms. After the bands have been rotated, one transform per band gives the density. The total per band is $2(q+1)+1=2q+3=23$.

**Matrix products.** The overlap matrix has $N_b^2$ elements, each a sum over $N_{pw}$ complex products. A complex multiplication and addition cost 8 operations, so the matrix costs $8N_b^2N_{pw}$. The subspace Hamiltonian and the rotation of the bands cost the same. Diagonalization in the subspace is given an allowance of $25N_b^3$. Thus

$$C_{KS}=5(2q+3)N_bM\log_2M+24N_b^2N_{pw}+25N_b^3 .$$

Since $N_b$, $N_{pw}$ and $M$ are all proportional to $N$, this has the form $AN^2\log N+BN^3$. With the data,

$$A\text{-term}:\ 5\cdot23\cdot1.8\cdot2194\,N^2\log_2M=4.54\times10^5N^2\log_2M,$$

$$B\text{-term}:\ (24\cdot1.8^2\cdot143.6+25\cdot1.8^3)N^3=1.13\times10^4N^3 .$$

The two transforms for $v_H$ and the pointwise work on the density are left out. With the same allowance of 100 operations per point they cost $(10\log_2M+100)M$. For one atom, where $\log_2M\approx11.1$, this is $211M$ against $5\cdot23\cdot1.8\cdot11.1\,M\approx2300M$, about a tenth, and it is relatively less for more atoms. The products $V\psi$ are also left out. They cost $2(q+1)=22$ operations per point and band, against $115\log_2M$ for the transforms, which is about 2 percent at one atom.

### (b) Where the methods cross

Set $I_{OF}C_{OF}=I_{KS}C_{KS}$ and suppose, subject to a check, that the cubic terms are negligible. Dividing by $M\log_2M$ gives

$$I_{OF}\left(30+\frac{100}{\log_2M}\right)=5(2q+3)\,b\,N\,I_{KS},$$

$$N_\times\approx\frac{I_{OF}\,(30+100/\log_2M)}{5(2q+3)\,b\,I_{KS}} .$$

With $\log_2M\approx\log_2 2194=11.1$,

$$N_\times\approx\frac{100\times39.0}{5\times23\times1.8\times15}=\frac{3900}{3105}\approx1.3 .$$

The root of the full equation is 1.2 atoms. There the cubic terms make up 0.3 percent of the Kohn-Sham step, which justifies dropping them.

The $N^3$ term is therefore not responsible for the crossover, although it sets the size of the gap in large cells. Near the crossover both methods spend most of their operations on transforms. One needs six per evaluation; the other needs 23 per band per step, and the number of bands grows with $N$.

A crossover near one atom is a formal number. It says that, within these counts, the orbital-free total is the smaller one for every cell of two or more atoms. Ten times as many orbital-free evaluations would move it to about 12 atoms. Sampling the Brillouin zone, which a small metallic cell needs, would multiply the Kohn-Sham cost by the number of k points and leave the orbital-free cost unchanged.

Equal cost does not mean equal accuracy. The orbital-free kinetic energy is an approximate functional, whereas Kohn-Sham theory evaluates the noninteracting kinetic energy from orbitals.

Totals for a full minimization, in operations:

| $N$ | orbital-free | Kohn-Sham | ratio |
|---:|---:|---:|---:|
| 10 | $1.2\times10^{9}$ | $1.0\times10^{10}$ | 8.6 |
| 100 | $1.4\times10^{10}$ | $1.4\times10^{12}$ | 99 |
| 1000 | $1.6\times10^{11}$ | $3.1\times10^{14}$ | $2.0\times10^{3}$ |
| $10^4$ | $1.8\times10^{12}$ | $1.9\times10^{17}$ | $1.0\times10^{5}$ |
| $10^6$ | $2.3\times10^{14}$ | $1.7\times10^{23}$ | $7.5\times10^{8}$ |

### (c) Where Kohn-Sham becomes cubic

Equate the transform term to the matrix products and neglect the diagonalization, which is 1.3 percent of the cubic part:

$$5(2q+3)\,b\mu N^2\log_2M=24\,b^2\nu N^3 .$$

Solve for $N$ and insert $\mu/\nu=48/\pi$:

$$N_c\approx\frac{5(2q+3)}{24\,b}\,\frac{48}{\pi}\log_2M=\frac{10(2q+3)}{\pi b}\log_2M\approx41\log_2(\mu N_c).$$

In this approximation the cutoff energy enters only through the logarithm; the neglected diagonalization adds a weak dependence through $b/\nu$. The full equation, with the diagonalization kept, gives $N_c=835$. Below this size the Kohn-Sham step is closer to $N^2\log N$ than to $N^3$.

Measured in time, the change comes later, because matrix products run 20 times faster than transforms on the chosen node. The prefactor rises by 20 and the logarithm by a little, so that $N_c\approx2.0\times10^4$.

### (d) One million atoms

The grid has $M=2.19\times10^9$ points, about 1300 along each side of a cubic cell, and $\log_2M=31.0$.

**Orbital-free operations and time.** One step costs

$$(30\times31.0+100)\times2.19\times10^9\approx2.26\times10^{12}$$

operations. One hundred evaluations cost $2.26\times10^{14}$. At $5\times10^{10}$ per second this takes $4.5\times10^3$ s, or 1.3 h, on one node.

**Kohn-Sham operations and time.** One step needs $1.41\times10^{19}$ operations for transforms and $1.13\times10^{22}$ for the cubic part. Fifteen steps on the same node take

$$15\left(\frac{1.41\times10^{19}}{5\times10^{10}}+\frac{1.13\times10^{22}}{10^{12}}\right)\text{s}\approx1.7\times10^{11}\ \text{s},$$

or about 5500 years. A machine that sustained $10^{18}$ operations per second on the whole task would need 47 h.

**Memory.** The orbital-free calculation is assigned eight real fields: $\phi$, $n$, $n^{5/6}$, the external and total potentials, the present and previous gradients, and the search direction. One complex work array is added. This makes $8\times8+16=80$ bytes per grid point:

$$80M=80\times2.19\times10^9\ \text{bytes}\approx176\ \text{GB}.$$

Kohn-Sham is given the same field storage. In addition it holds the orbitals and $H$ acting on them, at $2\times16N_bN_{pw}$ bytes, and three subspace matrices, at $3\times16N_b^2$ bytes. With $N_b=1.8\times10^6$ and $N_{pw}=1.44\times10^8$,

$$32N_bN_{pw}+48N_b^2\approx(8.3+0.2)\times10^{15}\ \text{bytes},$$

or 8.4 PB when rounded after the sum. Orbital storage grows as $N^2$ because every band extends over the whole cell.

**The same resources used for Kohn-Sham.** The node time of the million-atom orbital-free run would pay for a Kohn-Sham calculation on about 1200 atoms. Its memory would hold about 4600.

**Real arithmetic.** With one k point at the zone centre the orbitals can be chosen real. Transforms then cost half as much and the cubic part a quarter. Real fields halve the orbital-free transforms as well. The ratio of operations for a million atoms falls from $7.5\times10^8$ to $3.4\times10^8$.

**Iteration numbers.** The estimates keep $I_{OF}$ and $I_{KS}$ independent of size, which is an assumption. In Gaussian units the Hartree energy has second derivative $4\pi e^2/G^2$ with respect to the density. At the smallest wave vector, $G=2\pi/L$ in a cell of side $L$, this equals $e^2L^2/\pi$, so long-wavelength charge displacements become stiffer as the cell grows. Preconditioning in the orbital-free method, and density mixing in Kohn-Sham, must compensate for this. Suppose that it failed in the orbital-free method alone and that $I_{OF}$ grew like $L\propto N^{1/3}$ from 100 at one atom. The million-atom run would then cost 100 times more, which would still leave a ratio of several million.

### (e) The hidden quadratic term

The ionic potential in reciprocal space is the atomic pseudopotential times the structure factor

$$S(\mathbf G)=\sum_{a=1}^{N}e^{-i\mathbf G\cdot\mathbf R_a}.$$

It is needed once for each set of atomic positions. Direct summation visits every atom for every $\mathbf G$. With phases built up as products of stored factors, each visit costs one complex multiplication and one addition, so the total over all $M$ wave vectors of the grid is $8NM$. Keeping only the sphere $G\le2k_c$, a fraction $\pi/6$ of the grid's wave vectors, and using $S(-\mathbf G)=S(\mathbf G)^*$ would lower this by a factor $12/\pi\approx4$ without changing the $N^2$ law. The figures below use the plain count. For a million atoms,

$$8\times10^6\times2.19\times10^9\approx1.8\times10^{16},$$

which is 78 times the whole orbital-free minimization. The two costs are equal when

$$8NM=I_{OF}(30\log_2M+100)M,\qquad N=12.5\,(30\log_2M+100),$$

that is, at about $1.0\times10^4$ atoms. Beyond this size the quadratic term is the larger part of the cost, and the total approaches an $N^2$ law unless the sum is replaced.

Cardinal B-splines $M_p$ of order $p$, which are smooth bumps of width $p$ grid spacings, provide the replacement. Consider one direction with $K$ grid points and an atom at $u$ in units of the spacing. Spreading the atom over the grid and transforming gives

$$\sum_kM_p(u-k)e^{-2\pi imk/K}=e^{-2\pi imu/K}\sum_kM_p(u-k)e^{2\pi im(u-k)/K}.$$

For $|m|$ well below $K/2$ the last sum depends only weakly on where the atom lies between grid points; the size of the dependence is estimated below. Replace it by its value for integer $u$,

$$B(m)=\sum_{j=1}^{p-1}M_p(j)e^{2\pi imj/K}.$$

Dividing by $B(m)$ then leaves the wanted phase. In three dimensions all atoms are spread onto one grid, one transform is taken, and the result is divided by three such factors.

The error comes from wave numbers that the grid confuses with $m$. The Fourier transform of $M_p$ at phase $\theta=2\pi m/K$ is $[(1-e^{-i\theta})/i\theta]^p$. A shift of $\theta$ by $2\pi$ leaves the numerator unchanged, so the nearest confused term has relative size $[m/(K-m)]^p$. For $p=8$ this is $(1/3)^8\approx1.5\times10^{-4}$ at $m=K/4$, half of the Fourier range. This term carries a phase $e^{2\pi iu}$ that $B(m)$ replaces by 1, so the error for one atom can reach twice this size in each direction, or about $9\times10^{-4}$ when all three components equal $K/4$. For six randomly placed atoms the numerical check found an error of $2.2\times10^{-4}$ up to that point, relative to the number of atoms. This value depends on the positions chosen.

At the edge, $m=K/2$, the ratio is 1 and the approximation fails. The error rises steeply on the way there: $2[m/(K-m)]^8$ is about 1.4 percent at $m=0.35K$ and about 8 percent at $m=0.4K$. The pseudopotential must be negligible in this outer part of the Fourier range, or the atoms must be spread on a finer grid.

Each atom touches $p^3$ points at 2 operations each, so on the original grid the cost is

$$2p^3N+5M\log_2M\approx3.4\times10^{11}$$

for a million atoms. Halving the spacing multiplies the number of points by 8 and raises the cost to about $3\times10^{12}$, still close to that of one orbital-free step. The interaction energy of the ions needs similar treatment, since a direct double sum over atoms is quadratic too.

With these replacements the orbital-free calculation follows $N\log N$, provided that the iteration number stays fixed. The cubic law for Kohn-Sham belongs to the algorithm counted here, in which every band extends over the cell and is orthogonalized against all the others. Methods that exploit the locality of the density matrix need a separate count.

## Computed values

```
TESTS
counted operations, 8x8x8 FFT: 23040; formula 23040
counted operations per complex multiply-add: 7.967
transforms in one OF step: 6
OF energy slope: difference -0.2692374, gradient -0.2692374 hartree
OF kinetic stiffness times response integral: 1.00003
KS test: 81 plane waves, 10 bands, degree 4, 110 transforms
KS test: largest error of four lowest levels 3.3e-16 hartree
spline order 8: structure-factor error per atom 2.2e-04 (up to half the grid's Fourier range)
plane waves for 500 atoms: counted 71711, formula 71807
INPUTS
lattice constant 4.0 angstrom, valence 3, cutoff 250 eV
band surplus factor 1.2, filter degree 10
OF evaluations 100, KS steps 15
node rates: FFT 5e+10, matrix 1e+12 operations/s
PER ATOM
volume 16.00 angstrom^3, k_c 8.100 1/angstrom, grid spacing 0.1939 angstrom
plane waves 143.6, grid points 2194, bands 1.80
grid points per plane wave 15.28
FULL MINIMIZATION: atoms, OF operations, KS operations, KS/OF
      10  1.17e+09  1.00e+10  8.55e+00
     100  1.39e+10  1.38e+12  9.94e+01
    1000  1.61e+11  3.13e+14  1.95e+03
   10000  1.82e+12  1.86e+17  1.02e+05
 1000000  2.26e+14  1.70e+23  7.51e+08
CROSSOVERS (atoms)
OF = KS operations: 1.24; closed estimate 1.26
cubic share of KS step there: 0.27 percent
OF = KS with ten times more OF evaluations: 11.6
KS cubic part = KS transforms, by operations: 835
KS cubic part = KS transforms, by node time: 20409
ONE MILLION ATOMS
grid points 2.194e+09, log2 31.03, side 1299 points
plane waves 1.436e+08, bands 1.80e+06
OF step 2.26e+12 operations
KS step: transforms 1.41e+19, cubic 1.13e+22 operations
diagonalization share of cubic part 1.3 percent
OF time on one node 4524 s = 1.26 h
KS time on one node 1.74e+11 s = 5515 years
KS time at 1e+18 operations/s: 47 h
OF memory 176 GB
KS memory 8.43 PB
KS/OF operations: complex 7.51e+08, real arithmetic 3.43e+08
KS atoms in the same node time: 1206
KS atoms in the same memory: 4553
direct structure factor 1.76e+16 operations, 78 times the OF minimization
spline structure factor 3.41e+11 operations
direct structure factor = OF minimization at 10417 atoms
```
